Why Gummel Iteration Slows in a High-Injection p-i-n Diode

**Q:** My simulation of a wide-gap p-i-n diode converges in a few Gummel iterations at low bias and in hundreds at high bias. Is the large carrier density to blame?

**A:** Not by itself. Let us follow a small error through one iteration. I assume one dimension, steady state, Boltzmann statistics, constant mobilities, no recombination and ohmic contacts. All potentials are in units of V_T = kT/q. With ψ the electrostatic potential and φn, φp the quasi-Fermi potentials,

n = nᵢ exp(ψ − φn), p = nᵢ exp(φp − ψ).

Without recombination each current is constant in x:

n φn′ = const, p φp′ = const.

A Gummel step solves these two equations with the old ψ. It then holds φn and φp fixed and solves, with C the net doping,

−(εV_T/q) ψ″ = p − n + C.

Let f be the error of the old ψ, g that of the new one, and η, ζ the resulting errors of φn, φp. In the Poisson step δn = n(g − η) and δp = p(ζ − g), so

−(εV_T/q) g″ + (n+p) g = nη + pζ.

The continuity equations make η and ζ linear in f: η = S_n f and ζ = S_p f. Therefore g = M f, with

M = [−(εV_T/q) d²/dx² + n + p]⁻¹ (n S_n + p S_p).

After many steps the error shrinks per step by the spectral radius ρ, the largest |μ| among the eigenvalues μ of M. One decimal digit costs −ln 10/ln ρ iterations.

**Q:** Where does density enter, and where does current?

**A:** Insert n into the electron equation. It becomes (exp(−φn))′ ∝ exp(−ψ), so exp(−φn) runs between its contact values in proportion to the integral of exp(−ψ). If the contact values are equal, φn is constant whatever ψ is, and S_n = 0. The same holds for holes. Without a quasi-Fermi drop there is no feedback at any density.

Density enters through the weights n/(n+p) and p/(n+p), and through screening. At low injection the minority level may respond strongly, but its weight is tiny. In the example diode at 2.0 V, the hole level falls by 77.3 V_T in the n end layer. In the linearized step on the program's grid, an error of up to 1 V_T can move the hole level by as much as 1.2 V_T (a figure that depends on the grid and rises to about 1.9 V_T when the mesh is refined at the contacts), yet the potential error returned is at most 1.5×10⁻¹² V_T.

**Q:** Then what happens in a dense plasma carrying current?

**A:** Take a uniform plasma, n = p = n_b, of length L. Uniform density means that ψ, φn and φp have the same slope. Call it −α = −v/L, where v is the quasi-Fermi drop in units of V_T. Perturbing n φn′ and p φp′ at the old ψ and dividing by n_b gives

η′ − α(f − η) = c_n, ζ′ − α(ζ − f) = c_p,

where c_n and c_p are constants, because each perturbed current is still uniform. With s = (η+ζ)/2 and d = (η−ζ)/2, half the sum and half the difference are

s′ + αd = (c_n + c_p)/2,
d′ + αs = αf + (c_n − c_p)/2.

The Poisson step becomes g − λ²g″ = s, with λ² = εV_T/[q(n+p)]. A mode has g = μf, hence s = μ(f − λ²f″).

Differentiate the first equation twice and the second once: s‴ = −αd″ = −α²(f′ − s′). For a wave of wavenumber k this reads k²s = α²(f − s), while s = μ(1+λ²k²)f. Eliminating s,

1/μ = (1 + λ²k²)(1 + k²/α²).

The first factor is screening. The second compares diffusion over a wavelength with drift. Both must be near 1 for slow convergence.

**Q:** Which wavenumbers are allowed?

**A:** First let both ends hold all potentials fixed, so f = s = d = 0 there. Modes odd about the middle are sin(kx) with k = 2πm/L, m = 1, 2, …. Since s′ is then equal at the two ends, the constant in s′ + αd = const can make d vanish at both.

For even modes let X be the distance from the middle and put

f = A + B cos kX + D cosh QX.

The second wave has −Q² in place of k² at the same μ. The relation above is quadratic in k², and its two roots add to −(α² + 1/λ²), so Q² = k² + α² + 1/λ². At the ends:

- f = 0 fixes A, and f = s = 0 gives f″ = 0, so D Q² cosh(QL/2) = B k² cos(kL/2).
- s′ and d are odd, so the constant in s′ + αd is zero. Then d = 0 requires s′ = 0:

−Bk(1+λ²k²) sin(kL/2) + DQ(1−λ²Q²) sinh(QL/2) = 0.

Use 1 − λ²Q² = −λ²(k²+α²) and eliminate D/B:

tan(kL/2) = −kλ²(k²+α²) tanh(QL/2) / [Q(1+λ²k²)].

The right side is negative, so the first root has k slightly or well below 2π/L, and this even mode leads. For λ → 0 it tends to k = 2π/L, giving

ρ = 1/[1 + (2π/v)²].

At v = 20 and L/λ = 100 the discretized M gives ρ = 0.907. With weaker screening at the same drop, ρ is 0.575 for L/λ = 5 and 0.073 for L/λ = 1. With L/λ = 100 but v = 1 it is 0.025. Slowness therefore needs good screening and a large drop together. The full even-mode condition, not its λ → 0 limit, was tested against the matrix in all four cases.

**Q:** My plasma ends at doped layers, not at ideal contacts. Does that matter?

**A:** Yes, even for λ → 0. The difference in ρ fades when v is large, but doped layers also allow an error that changes sign at each iteration, derived below. Let the p layer lie at x < 0 and the n layer at x > L, each of width W and doping N ≫ n_b, and let λ ≪ L. Majority levels are nearly pinned, so ζ(0) = 0 and η(L) = 0. Inside each doped layer the Poisson step ties the potential to the majority level, so a mode has f = 0 there. Minority levels at the edges are free.

The electron current through the p layer is diffusion, proportional to the edge density nᵢ² exp(φp − φn)/N. Its relative change is −η(0). The unperturbed n φn′/n_b is −α, so c_n = αη(0). For holes the relative change is +ζ(L), so c_p = −αζ(L). Write η(0) = A and ζ(L) = B, now as edge values. With f = s/μ,

s′ + αd = α(A−B)/2,
d′ + αs = αs/μ + α(A+B)/2.

Differentiate the first and insert d′ from the second:

s″ = −κ²s − α²(A+B)/2, κ² = α²(1/μ − 1).

At the right edge s = B/2 and d = −B/2, so the first equation gives s′(L) = αA/2.

**Odd modes** have B = −A. The source vanishes and s′(L) = −αs(L). With s = sin κX and θ = κL/2,

tan θ = −κ/α = −2θ/v, μ = 1/(1 + κ²/α²) = cos²θ.

The leading root lies between π/2 and π.

**Even modes** have B = A, so s = F cos κX − α²A/κ². The edge conditions are F cos θ = A(1/2 + α²/κ²) and −Fκ sin θ = αA/2. Dividing,

tan θ = −ακ/(κ² + 2α²) = −2θv/(4θ² + 2v²).

For real θ this right side is less than half as large as in the odd case. The root is closer to π and μ is smaller. There is also an imaginary root θ = iy:

tanh y = 2yv/(4y² − 2v²), μ = 1/(1 − 4y²/v²).

For large v, tanh y → 1 and the equation becomes 2y² − vy − v² = 0. Hence y = v and μ → −1/3. Then κ² = −4α², and the constant part of s is A/4 against A/2 at the edges. This error therefore fills the plasma, doubles towards the edges, and changes sign at each iteration.

**Q:** So which one do I see?

**A:** For small v the odd root is near π/2, so μ ≈ (v/π)². In the alternating mode tanh y ≈ y gives 4y² ≈ 2v, so μ ≈ −v/2, which is larger in size. In this model the two exchange the lead at v ≈ 3.1, where ρ ≈ 0.33. Above that the slow error keeps its sign.

For v ≫ 1 put θ = π − δ. Then δ ≈ 2(π − δ)/v, so δ ≈ 2π/(v+2), and

1 − ρ = sin²δ ≈ [2π/(v+2)]²,
iterations per decade ≈ ln 10 (v+2)²/(4π²).

The cost grows as the square of the drop. At v = 100 this law gives 607 iterations per decade and the root gives 608.

I have treated real and imaginary θ, not general complex values. For the diode at 3.0, 3.2 and 3.5 V, the spectral radius of the full matrix equals its largest real part to the printed digits, so no complex pair leads there.

**Q:** How do I get v from the bias?

**A:** Equal end layers inject equally, which keeps the plasma flat, provided each carrier has the same mobility in the end layers as in the drift layer. The edge minority density is n_b²/N, because φp − φn is continuous across the junction. Equating electron drift in the plasma to diffusion in the p layer, with the common diffusivity cancelled,

n_b v/L = n_b²/(N W), so n_b = vNW/L.

The level separation in the plasma is the applied V/V_T less the drop v, and n_b² = nᵢ² exp(V/V_T − v). Thus

V/V_T = v + 2 ln(n_b/nᵢ).

This holds only if the resulting n_b is well above the doping of the drift layer, because a plasma with n = p was assumed.

Take round model parameters: 300 K, V_T = 25.85 mV, nᵢ = 10⁻⁸ cm⁻³, relative permittivity 10, L = 100 µm with doping 10¹⁴ cm⁻³, W = 0.5 µm and N = 10¹⁸ cm⁻³. At 3.2 V the solution is v = 10.03. Then

n_b = 10.03 × 10¹⁸ × 0.5/100 = 5.0×10¹⁶ cm⁻³,
v + 2 ln(n_b/nᵢ) ≈ 10.03 + 113.75 = 123.78 ≈ 3.2 V/V_T.

The full nonlinear solution also has v = 10.03, a drop of 0.26 V. Its spectral properties are:

- 3.0 V: v = 4.09, ρ = 0.442, 2.8 iterations per decade.
- 3.2 V: v = 10.0, ρ = 0.781, 9.3 iterations per decade.
- 3.5 V: v = 20.2, ρ = 0.926, 29.8 iterations per decade.

The odd-mode formula gives 0.442, 0.781 and 0.926. The decay of a deliberately added error in the nonlinear iteration gives 0.442, 0.780 and 0.925. Both comparisons were tested, as was M against finite differences of the nonlinear step at 3.2 V. The most negative eigenvalue at 3.5 V is −0.322, against −0.333 in the model. The neglected ratio n_b/N, about 0.1 there, is a likely cause, but I have not isolated it.

**Q:** Can I trust a small update as a stopping criterion?

**A:** Less so as ρ approaches 1. Once the leading positive mode dominates, an error e before a step becomes ρe, and the update is (1−ρ)e. The remaining error is therefore ρ/(1−ρ) times the update. At 3.5 V that is 0.9256/0.0744, or about 12 times.

**Q:** Would over-relaxation cure it?

**A:** Adding ω times the update changes each factor from μ to 1 − ω(1−μ). The alternating mode, with μ ≈ −1/3, stays stable only if ω × 4/3 < 2, so ω < 1.5. At 3.5 V the slow factor is 1 − 0.0744ω and the alternating one, with μ = −0.322, is 1 − 1.322ω. They are equal in size at ω ≈ 1.43, where both have magnitude 0.89, against 0.926 without over-relaxation. That is the best a fixed ω can do here, and it saves about a third of the iterations. At ω = 1.5 the alternating factor is already −0.98, so the iteration is slower than before. This is a linear estimate, not a run. The direct remedy is to solve the linearized Poisson and continuity equations together, as a coupled Newton step does, so that ψ is no longer held fixed while the carriers respond.

**Q:** When should I distrust these formulas?

**A:** Recombination adds terms to the continuity perturbations and can bend the plasma profile. In a real wide-gap diode this is seldom negligible. With SiC-like mobilities of 950 and 125 cm²/Vs and a 1 µs lifetime, the ambipolar diffusion length is about 24 µm against L = 100 µm, and at 3.2 V the recombination current would be about a third of the end-layer current. The numbers above therefore describe the recombination-free model, not such a device. Velocity saturation changes the response to field. Unequal end layers remove the symmetry that separated odd from even modes, and N ≫ n_b must hold for the edge conditions. Doping-dependent mobility also removes the symmetry and changes n_b. With end-layer mobilities of 250 and 95 cm²/Vs against 950 and 125 in the drift layer, the plasma at 3.5 V runs from 2.7×10¹⁷ to 1.7×10¹⁷ cm⁻³ instead of a flat 1.0×10¹⁷, and ρ is 0.91. In those cases the general form of M remains the starting point, but S_n and S_p must be recomputed, with coupling between the carriers if recombination is present. The numerical output gives the remaining values for this diode.

Numbers as computed

```
Uniform slab: v = drop/VT, L/lambda = length/screening length
 v= 20 L/lambda= 100: rho matrix 0.90669, formula 0.90674, lambda->0 0.91017
 v= 20 L/lambda=   5: rho matrix 0.57482, formula 0.57483, lambda->0 0.91017
 v= 20 L/lambda=   1: rho matrix 0.07276, formula 0.07276, lambda->0 0.91017
 v=  1 L/lambda= 100: rho matrix 0.02461, formula 0.02461, lambda->0 0.02470
Diode model: modes exchange the lead at v = 3.081, there rho = 0.3321
Iterations per decade at v=100: root 607.9, large-v law 606.8
Diode: T=300 K, VT=25.852 mV, ni=1e-08 cm^-3, eps_r=10
 drift layer 100 um doped 1e+14 cm^-3, end layers 0.5 um doped 1e+18 cm^-3, 249 nodes
Bias 2.0 V: mid-layer n=1.000e+14, p=3.931e+03 cm^-3, lambda=378.0 nm
  electron drop v=0.005971 VT, rho=7.480e-13, iterations/decade=0.08, run took 3
  hole level falls 0.026 VT in the drift layer, 77.338 VT in the n end layer
  any error up to 1 VT: hole level moves at most 1.215 VT, returned error at most 1.48e-12 VT
Bias 2.8 V: mid-layer n=2.609e+15, p=2.509e+15 cm^-3, lambda=52.8 nm
  electron drop v=0.5107 VT, rho=1.831e-01, iterations/decade=1.36, run took 13
Bias 3.0 V: mid-layer n=2.051e+16, p=2.041e+16 cm^-3, lambda=18.7 nm
  electron drop v=4.093 VT, rho=4.421e-01, iterations/decade=2.82, run took 18
  largest eigenvalue 0.4421 (model 0.4423), most negative -0.3315 (model -0.3332)
  measured error factor 0.4418 per iteration, v predicted from bias 4.090
Bias 3.2 V: mid-layer n=5.020e+16, p=5.010e+16 cm^-3, lambda=11.9 nm
  electron drop v=10.03 VT, rho=7.812e-01, iterations/decade=9.33, run took 60
  largest eigenvalue 0.7812 (model 0.7812), most negative -0.3291 (model -0.3333)
  measured error factor 0.7804 per iteration, v predicted from bias 10.032
  nonlinear map against M, relative mismatch 3.5e-08
Bias 3.5 V: mid-layer n=1.011e+17, p=1.010e+17 cm^-3, lambda=8.4 nm
  electron drop v=20.22 VT, rho=9.256e-01, iterations/decade=29.80, run took 199
  largest eigenvalue 0.9256 (model 0.9256), most negative -0.3216 (model -0.3333)
  measured error factor 0.9250 per iteration, v predicted from bias 20.234
```
